# Zero-point lattice expansion from the bulk modulus and Debye temperature

When the vibrational frequencies of a cubic crystal fall on average as it expands, zero-point vibration makes its lattice constant $a$ larger than the one that minimizes its static energy. To first order, and with a simple model for how the vibrations stiffen under compression,

$$
\frac{\Delta a}{a}=\frac{3}{16}\,(B'-1)\,\frac{k\Theta}{Bv}.
$$

Here $B$ is the bulk modulus, $B'=dB/dP$ its pressure derivative at zero pressure, $\Theta$ the Debye temperature, $k$ Boltzmann's constant and $v$ the volume per atom, not per cell or formula unit. With rough input data the formula gives $\Delta a\approx0.03$ Å for lithium, $0.05$ Å for LiF and $0.015$ Å for silicon. The silicon value is probably too large, because the model overstates how much its vibrations soften.

The correction matters when density functionals are judged by lattice constants. A calculation that minimizes the energy of fixed nuclei yields the static value, whereas a measurement at low temperature contains the zero-point expansion. The quantity to compare with the calculation is therefore

$$
a_{\rm static}=a_{\rm measured}-\Delta a .
$$

A measurement at room temperature must first be freed of its thermal expansion.

## The estimate on an envelope

Let the volume per atom grow by a small fraction $x=\Delta V/V$. The static energy per atom rises by $\tfrac12Bv\,x^2$. The vibrations soften, and the zero-point energy $E_{\rm zp}$ falls by about $\gamma E_{\rm zp}x$, where the Grüneisen parameter

$$
\gamma=-\frac{d\ln\omega}{d\ln V}
$$

measures the softening of a frequency $\omega$. The sum $\tfrac12Bv\,x^2-\gamma E_{\rm zp}x$ is smallest at

$$
x=\frac{\gamma E_{\rm zp}}{Bv}.
$$

An atom has three modes, each with zero-point energy $\tfrac12\hbar\omega$ and with $\hbar\omega$ somewhat below $k\Theta$, so $E_{\rm zp}\approx k\Theta$. Taking $\gamma\approx2$, and one third of the volume strain for the length strain, gives $\Delta a/a\approx0.7\,k\Theta/(Bv)$.

For LiF, $k\Theta$ is about 63 meV and $Bv$ about 3.5 eV. Their ratio is 0.018, and the expansion should be a little over one per cent. Two things remain to be settled: the numerical factor in $E_{\rm zp}$, and the value of $\gamma$. The first is easy within the Debye model. The second is where the formula is vulnerable.

## The controlled derivation

**Assumptions.** The vibrations are harmonic at each volume, with frequencies that depend on the volume; this is the quasi-harmonic approximation. The crystal is cubic, and symmetry fixes the atomic positions within the cell, so that $a$ is the one structural variable. All frequencies share one $\gamma$.

**Zero-point energy.** In the Debye model the number of modes per frequency interval is proportional to $\omega^2$ up to a cutoff $\omega_D$, with $\hbar\omega_D=k\Theta$. The mean frequency is

$$
\langle\omega\rangle=\frac{\int_0^{\omega_D}\omega^3\,d\omega}{\int_0^{\omega_D}\omega^2\,d\omega}
=\frac{\omega_D^4/4}{\omega_D^3/3}=\frac34\,\omega_D .
$$

Three modes per atom then carry

$$
E_{\rm zp}=3\cdot\frac12\cdot\frac34\,k\Theta=\frac98\,k\Theta .
$$

**Zero-point pressure.** Since $E_{\rm zp}$ is proportional to the frequencies, $d\ln E_{\rm zp}/d\ln V=-\gamma$. The vibrations therefore push outward with the pressure

$$
p=-\frac{dE_{\rm zp}}{dV}=\frac{\gamma E_{\rm zp}}{v}=\frac98\,\frac{\gamma k\Theta}{v}.
$$

**Balance.** At the new equilibrium the static pressure $P$ must equal $-p$. Near the static minimum $P=-Bx$, by the definition $B=-V\,dP/dV$. Hence $x=p/B$. Because $V\propto a^3$, a small length strain is one third of the volume strain:

$$
\frac{\Delta a}{a}=\frac{p}{3B}=\frac38\,\gamma\,\frac{k\Theta}{Bv}.
$$

Up to this point $\gamma$ is a free input. If it is known from phonon calculations, this is the form to use.

**The Grüneisen parameter from the static energy.** Suppose that every squared frequency changes with volume in proportion to the curvature $E_{aa}=d^2E/da^2$ of the static energy per atom $E(a)$. The idea is that the springs which resist uniform stretching also govern the vibrations. Write $V=ca^3$, with $c$ a constant of the structure. Then $dE/dV=-P$ gives

$$
E_a=-3ca^2P .
$$

The next derivatives need

$$
\frac{dP}{da}=\frac{dP}{dV}\frac{dV}{da}=-\frac BV\cdot\frac{3V}{a}=-\frac{3B}{a},
\qquad
\frac{dB}{da}=B'\frac{dP}{da}=-\frac{3BB'}{a}.
$$

Differentiating $E_a$ once gives

$$
E_{aa}=-6caP-3ca^2\left(-\frac{3B}{a}\right)=-6caP+9caB ,
$$

and once more

$$
E_{aaa}=-6cP+18cB+9cB-27cBB' .
$$

The second term comes from $-6ca\,dP/da$, the last from $9ca\,dB/da$. At $P=0$ these reduce to $E_{aa}=9caB$ and $E_{aaa}=27cB(1-B')$. With $\ln\omega=\tfrac12\ln E_{aa}+{\rm const}$ and $d\ln V=3\,d\ln a$,

$$
\gamma=-\frac16\,\frac{aE_{aaa}}{E_{aa}}
=-\frac16\cdot\frac{27cB(1-B')\,a}{9caB}=\frac{B'-1}{2}.
$$

Inserting this in the balance gives $\tfrac38\cdot\tfrac12=\tfrac3{16}$ and completes the formula. The factor $B'-1$ has a plain meaning. A purely quadratic $E(a)$ has $E_{aaa}=0$ and hence $B'=1$. Its springs do not soften on stretching, and under the present assumption it does not expand.

## How secure is the Grüneisen parameter?

The proportionality $\omega^2\propto E_{aa}$ is a model. A crystal of atoms joined by nearest-neighbour bonds, with energy $\phi(r)$ at bond length $r$, shows what it omits. Let the relative displacement of two bonded atoms have a component $u_\parallel$ along the bond and $u_\perp$ across it. The bond length becomes $r+u_\parallel+u_\perp^2/(2r)$ to second order, so the quadratic part of the bond energy is

$$
\frac12\,\phi''\,u_\parallel^2+\frac12\,\frac{\phi'}{r}\,u_\perp^2 .
$$

The sideways stiffness $\phi'/r$ is the tension effect of a stretched string. It vanishes at the static minimum, where $\phi'=0$, but its derivative there is $\phi''/r$, which does not vanish. A Grüneisen parameter is a derivative, so the term contributes.

Its effect on the sum of all squared frequencies follows from a trace. Each bond contributes one longitudinal and two transverse stiffnesses, so that, apart from factors that do not change under uniform scaling,

$$
\sum\omega^2\propto T(r)=\phi''+\frac{2\phi'}{r}.
$$

At the minimum $T=\phi''$ and $T'=\phi'''+2\phi''/r$. The average of $\gamma$ with weight $\omega^2$ is

$$
\gamma_2=-\frac16\,\frac{rT'}{T}=-\frac16\,\frac{r\phi'''}{\phi''}-\frac13 .
$$

The static energy is a fixed multiple of $\phi$, and $r\propto a$. The first term is therefore the $(B'-1)/2$ found above, and

$$
\gamma_2=\frac{B'}2-\frac56 .
$$

A third choice lets all sound speeds follow $\sqrt{B/\rho}$, with $\rho$ the mass density. The wave vectors scale as $1/a$ and $1/\rho$ as $a^3$, so $\omega^2\propto Ba^3/a^2=Ba$. From $d\ln B/d\ln a=-3B'$ at $P=0$,

$$
\gamma=-\frac16\,(1-3B')=\frac{B'}2-\frac16 .
$$

The three laws differ by steps of $\tfrac13$, and the formula at the top uses the middle one. The outer two show how much the answer depends on the force model. They are not bounds.

**A crystal where everything can be computed.** Take an fcc crystal with Morse bonds,

$$
\phi(r)=\frac{\left(1-e^{-\alpha(r-1)}\right)^2}{2\alpha^2},
$$

in units where the equilibrium bond length, the bond stiffness and the atomic mass are 1. At the minimum $\phi'''/\phi''=-3\alpha$, so $(B'-1)/2=\alpha/2$ and $B'=1+\alpha$. For $\alpha=4$ this is $B'=5$. The phonons were obtained by diagonalizing the dynamical matrix on a mesh of wave vectors, and the sum of static and zero-point energy was minimized directly, with $\hbar=10^{-4}$ to keep the strain small.

- Without the sideways term, $\gamma=2.000$, as the formula assumes. The minimized strain is $2.895\times10^{-4}$, against $2.893\times10^{-4}$ from the formula.
- With the sideways term, $\gamma_2=1.667$, in agreement with $B'/2-5/6$. The average that fixes the zero-point pressure has weight $\omega$ instead of $\omega^2$, because $E_{\rm zp}$ is a sum of frequencies; it is 1.622. The minimized strain is $2.347\times10^{-4}$.

The formula thus exceeds the full result of this model by 23%. Both used the same zero-point energy, so the discrepancy is due to $\gamma$, apart from terms of higher order in the strain: $2/1.622=1.23$.

**Which Debye temperature?** The factor $\tfrac98$ is safe if $\Theta$ is defined through the zero-point energy. A $\Theta$ derived from sound speeds, or from the heat capacity at very low temperature, samples long waves alone. In the same Morse crystal the true zero-point energy is 0.867 of the $\tfrac98k\Theta$ built from the sound speeds. With that $\Theta$ the formula would exceed the full result by a factor $1.232/0.867\approx1.42$. These percentages belong to this model; other forces can change them.

## The next order in the strain

For a strain of one per cent the linear balance might seem too coarse. To check it, keep $\gamma$ constant and carry the volume strain $x$ to second order. From $B=-V\,dP/dV$,

$$
\frac{dB}{dV}=-\frac{dP}{dV}-V\frac{d^2P}{dV^2}.
$$

The left side is $B'\,dP/dV$, and $dP/dV=-B/V$, so $V^2\,d^2P/dV^2=B(1+B')$. The static pressure is then

$$
P=-Bx+\frac12B(1+B')x^2 .
$$

The zero-point pressure varies as $V^{-\gamma-1}$ and becomes $p\,[1-(\gamma+1)x]$, where $p$ is its value at the static volume. Setting the sum to zero and dividing by $B$,

$$
x=\frac pB+\frac12(1+B')x^2-(\gamma+1)\frac pB\,x .
$$

In the small terms $x$ may be replaced by $p/B$:

$$
x=\frac pB+\left(\frac pB\right)^2\left[\frac{B'-1}{2}-\gamma\right].
$$

For $\gamma=(B'-1)/2$ the bracket vanishes. What remains at this order is the cube root, $(1+x)^{1/3}-1=x/3-x^2/9$. It lowers $\Delta a$ by the relative amount $x/3$, which is the length strain itself. With constant $\gamma$, an expansion of 1.35% is thus overestimated by about 1.35% of its value. A volume dependence of $\gamma$ enters at the same order: with $q=d\ln\gamma/d\ln V$ the pressure $p=\gamma E_{\rm zp}/v$ gains a factor $1+qx$, and the relative change of $\Delta a$ becomes $(q-\tfrac13)x$, which can have either sign. In the Morse crystal without the sideways term, $\gamma=-r\phi'''/(6\phi'')$ and $\phi''''/\phi''=7\alpha^2$ at the minimum give $q=11/9$ for $\alpha=4$. The change is then $+\tfrac83\,\Delta a/a\approx+0.08\%$, which is the excess of the minimized strain over the formula found above. For $q$ of order one and $x$ of a few per cent, the correction is a few per cent, less than the uncertainty from $\gamma$.

A related question is whether $B$, $v$ and $\Theta$ should be taken at the static or at the measured volume. At the measured volume, $v$ is larger by the fraction $x$ and $\Theta$ smaller by $\gamma x$. The static part of the bulk modulus is $B-B'p$, and for constant $\gamma$ the vibrations add $-V\,dp/dV=(\gamma+1)p$. With $p/B=x$, the total is smaller than $B$ by the fraction $(B'-\gamma-1)x$. The ratio $k\Theta/(Bv)$ therefore changes by the fraction

$$
\left[-\gamma+(B'-\gamma-1)-1\right]x=(B'-2\gamma-2)\,x=-x ,
$$

again for $\gamma=(B'-1)/2$. This is about 4% for LiF and less for the other two solids. The change of $B'$ itself requires a higher derivative of the static energy and is left out. It is of the same order in $x$ and depends on the form of the static curve, so these figures indicate only the size of the ambiguity, at most a few per cent.

## Lithium, LiF and silicon

The inputs below are rough measured sizes, given to at most two figures. They suit an estimate, not a benchmark table. Lithium is taken in its room-temperature bcc structure, with two atoms in the cubic cell; LiF (rocksalt) and silicon (diamond) have eight.

| | $a$ (Å) | $B$ (GPa) | $B'$ | $\Theta$ (K) |
|---|---|---|---|---|
| Li | 3.5 | 13 | 3.5 | 340 |
| LiF | 4.0 | 70 | 5.0 | 730 |
| Si | 5.4 | 99 | 4.2 | 650 |

For lithium $v=3.5^3/2=21.44$ Å$^3$ and $Bv=1.739$ eV, while $k\Theta=29.3$ meV. Hence

$$
\frac{\Delta a}{a}=\frac3{16}\times2.5\times0.01684=0.0079,
\qquad \Delta a=0.028\ \text{Å}.
$$

For LiF $v=4.0^3/8=8.00$ Å$^3$, $Bv=3.495$ eV and $k\Theta=62.9$ meV:

$$
\frac{\Delta a}{a}=\frac3{16}\times4.0\times0.01800=0.0135,
\qquad \Delta a=0.054\ \text{Å}.
$$

For silicon $v=5.4^3/8=19.68$ Å$^3$, $Bv=12.16$ eV and $k\Theta=56.0$ meV:

$$
\frac{\Delta a}{a}=\frac3{16}\times3.2\times0.00461=0.0028,
\qquad \Delta a=0.015\ \text{Å}.
$$

The zero-point pressures are 0.31, 2.83 and 0.82 GPa. Dividing each by $3B$ returns the same strains.

The comparison shows that a large zero-point energy alone does not make a large correction. Silicon has nearly twice the zero-point energy per atom of lithium, 63 against 33 meV, but its elastic energy scale $Bv$ is seven times larger, and its strain is about a third of lithium's. LiF has about twice the zero-point energy of lithium and also about twice its $Bv$. The ratios $k\Theta/(Bv)$ of these two solids are therefore close, and the larger strain of LiF comes mostly from $B'-1$, which is 4.0 instead of 2.5.

The other two laws for $\gamma$ give the following spread:

| $\Delta a$ (Å) | $\gamma=\frac{B'}2-\frac56$ | $\frac{B'-1}2$ | $\frac{B'}2-\frac16$ |
|---|---|---|---|
| Li | 0.020 | 0.028 | 0.035 |
| LiF | 0.045 | 0.054 | 0.063 |
| Si | 0.012 | 0.015 | 0.018 |

Relative to the middle column the spread is about 27% either way for lithium, 17% for LiF and 21% for silicon. An increase of $B'$ by 0.5 raises $\Delta a$ by 20%, 12% and 16%. By contrast, a full minimization with a Birch–Murnaghan static curve and constant $\gamma$ gives 0.0274, 0.0533 and 0.0149 Å, against 0.0276, 0.0540 and 0.0149 Å from the linear formula. The small reductions are those expected from the cube root.

Two further weaknesses lie outside these figures. LiF and silicon have optical modes, and a single $\Theta$ is a crude summary of acoustic and optical branches together. In silicon, moreover, forces that resist changes of bond angle help to fix the frequencies. Nothing in the derivation ties their volume dependence to $E_{aa}$, so the value $\gamma=1.6$ used here is the least secure of the three. Thermal expansion suggests that it is too large. In the classical limit derived in the next section, $\gamma=1.6$ would give a linear expansion coefficient $\gamma k/(Bv)$ of about $11\times10^{-6}$ per kelvin, whereas the measured value near 1000 K is only about $4\times10^{-6}$. The zero-point expansion weights the modes differently, so this ratio cannot simply be carried over, but $0.015$ Å is best read as an overestimate.

## The same correction seen from high temperature

The quasi-harmonic argument extends to any temperature $T$. The free energy per atom is a sum over its modes,

$$
F=\sum\left[\frac12\hbar\omega+kT\ln\left(1-e^{-\hbar\omega/kT}\right)\right].
$$

Its derivative with respect to $\omega$ is $\hbar\left(\tfrac12+n\right)$ for each mode, with the occupation $n=1/(e^{\hbar\omega/kT}-1)$. With a common $\gamma$ the vibrational pressure is therefore $\gamma U/v$, where $U$ is the full vibrational energy per atom, zero-point part included. When $kT$ is well above all $\hbar\omega$, $U$ tends to $3kT$ with no constant term left over, since $\hbar\omega\left(\tfrac12+n\right)=kT+(\hbar\omega)^2/(12kT)+\dots$. To first order the expansion from the static lattice is then

$$
\frac{\Delta a}{a}=\frac{\gamma U}{3Bv}\to\frac{\gamma kT}{Bv}.
$$

With constant $\gamma$ and $B$, the straight high-temperature line of $a(T)$, extended back to $T=0$, therefore meets the static lattice constant. The curve $a(T)$ of this model bends away from the line on cooling and ends higher, by the zero-point expansion. The line is an asymptote and is approached slowly. In the Debye model the mean of $(\hbar\omega)^2$ is $\tfrac35(k\Theta)^2$, so $U=3kT+\tfrac3{20}k\Theta^2/T+\dots$, and a tangent drawn at temperature $T$ meets $T=0$ above the static value by the fraction $\tfrac4{15}\Theta/T$ of the gap, about a quarter at $T=\Theta$. At such temperatures the softening of $B$ with expansion also curves $a(T)$, so extrapolating a measured curve is not a reliable route to the static lattice constant. Equating $\gamma kT/(Bv)$ to $\tfrac38\gamma k\Theta/(Bv)$ shows that this gap equals the classical expansion over a temperature interval $\tfrac38\Theta$: about 130 K for lithium, 270 K for LiF and 240 K for silicon with the inputs above. This equivalence needs a common $\gamma$. If the modes differ, the classical slope involves the plain mean of $\gamma$ and the zero-point gap the mean weighted by $\omega$.

## When to use the formula

The estimate gives the rough size of the zero-point expansion, and so shows whether it could matter in a comparison. If a functional reproduces the uncorrected lattice constant of LiF, the formula puts its static lattice too large by roughly 0.05 Å; for silicon it gives about 0.015 Å, which is probably too much. When the order of two functionals changes as $\Delta a$ is varied within its uncertainty, the formula cannot rank them. The zero-point energy should then be computed from phonons at several volumes and added to the static energy before the minimum is sought. This removes the assumptions about $\Theta$ and $\gamma$ and leaves the quasi-harmonic approximation and the errors of the computed forces. The numerical output below lists the inputs and main results for the Morse crystal and the three solids.

## Table of computed values

```
Debye zero-point factor, mode count: 1.1250
Morse fcc crystal, steepness 4 per bond length:
  B' = 5.000
  gamma without sideways term = 2.0000
  gamma weighted by omega^2, full = 1.6667
  gamma of zero-point energy, full = 1.6218
  da/a from formula = 2.8925e-04
  da/a minimized, no sideways term = 2.8948e-04
  da/a minimized, full phonons = 2.3470e-04
  formula / full result = 1.232
  true E_zp / (9/8 k Theta_sound) = 0.867
Li, rough inputs: a = 3.5 angstrom, 2 atoms per cell,
  B = 13 GPa, B' = 3.5, Theta = 340 K
  v = 21.44 angstrom^3, B v = 1.739 eV
  k Theta = 29.3 meV, E_zp = 33.0 meV per atom
  k Theta/(B v) = 0.01684, gamma = 1.25
  zero-point pressure = 0.31 GPa
  da/a = 0.79 %, da = 0.0276 angstrom
  da, gamma = B'/2 - 1/6: 0.0350 angstrom
  da, gamma = B'/2 - 5/6: 0.0203 angstrom
  da, nonlinear minimum: 0.0274 angstrom
  change of da for B' + 0.5: 20 %
LiF, rough inputs: a = 4.0 angstrom, 8 atoms per cell,
  B = 70 GPa, B' = 5.0, Theta = 730 K
  v = 8.00 angstrom^3, B v = 3.495 eV
  k Theta = 62.9 meV, E_zp = 70.8 meV per atom
  k Theta/(B v) = 0.01800, gamma = 2.00
  zero-point pressure = 2.83 GPa
  da/a = 1.35 %, da = 0.0540 angstrom
  da, gamma = B'/2 - 1/6: 0.0630 angstrom
  da, gamma = B'/2 - 5/6: 0.0450 angstrom
  da, nonlinear minimum: 0.0533 angstrom
  change of da for B' + 0.5: 12 %
Si, rough inputs: a = 5.4 angstrom, 8 atoms per cell,
  B = 99 GPa, B' = 4.2, Theta = 650 K
  v = 19.68 angstrom^3, B v = 12.162 eV
  k Theta = 56.0 meV, E_zp = 63.0 meV per atom
  k Theta/(B v) = 0.00461, gamma = 1.60
  zero-point pressure = 0.82 GPa
  da/a = 0.28 %, da = 0.0149 angstrom
  da, gamma = B'/2 - 1/6: 0.0180 angstrom
  da, gamma = B'/2 - 5/6: 0.0118 angstrom
  da, nonlinear minimum: 0.0149 angstrom
  change of da for B' + 0.5: 16 %
```
